\appendix
\section{Secular update and interlacing in stochastic variational selection}

In stochastic variational selection a basis is enlarged one function at a time. Several candidates are drawn, the lowest variational energy is found for the basis enlarged by each of them in turn, and the candidate that gives the lowest energy is kept. We show that, once the problem in the current basis has been solved, the enlarged problem reduces to one scalar equation. The ordering of the old and new roots, a test for accepting a candidate and bounds on the energy gained follow from that equation. The min--max theorem then makes every root an upper bound.

\subsection{Premises and notation}

The derivation uses four premises.
\begin{enumerate}
\item The Hamiltonian $\hat H$ is self-adjoint and bounded below. It acts on the states of one fixed symmetry, with the centre-of-mass motion removed.
\item All trial functions belong to that space, are normalised to unity and lie in the form domain of $\hat H$. Their overlaps and Hamiltonian matrix elements are real.
\item The current basis functions $\phi_1,\dots,\phi_K$ are linearly independent. They span a space $V_K$ and are left unchanged when a function is added.
\item The candidate $\chi$ does not lie in $V_K$. Together with $V_K$ it spans $V_{K+1}$.
\end{enumerate}
With $S_{mn}=\langle\phi_m|\phi_n\rangle$ and $H_{mn}=\langle\phi_m|\hat H|\phi_n\rangle$, the Rayleigh quotient is stationary in $V_K$ at the solutions of
\begin{equation}\label{eq:ritz}
\sum_{n=1}^{K} (H_{mn} - E_i S_{mn})\, C_{ni} = 0 .
\end{equation}
By premise 3 the matrix $S$ is positive definite. There are therefore $K$ real roots, which we order as $E_1\le\dots\le E_K$ and count with multiplicity, and the coefficients can be chosen so that the Ritz vectors $\psi_i=\sum_n C_{ni}\phi_n$ obey
\begin{equation}\label{eq:diag}
\langle\psi_i|\psi_j\rangle = \delta_{ij}, \qquad
\langle\psi_i|\hat H|\psi_j\rangle = E_i\,\delta_{ij} .
\end{equation}
The $E_i$ and $C_{ni}$ are taken as known. We write $E_i=E_i(K)$ for the old roots and $E'_i=E_i(K+1)$ for the new ones, ordered in the same way. Sums and products over $i$ run from 1 to $K$ unless marked otherwise.

A change of basis by a nonsingular matrix $X$ multiplies $\det(H-ES)$ by $(\det X)^2$. The roots thus depend on the space and not on the basis chosen in it, and we are free to pick a convenient basis of $V_{K+1}$.

\subsection{Orthonormalisation of the candidate}

The overlaps and Hamiltonian elements of the candidate with the Ritz vectors are
\begin{equation}\label{eq:st}
s_i = \sum_{n=1}^{K} C_{ni}\langle\phi_n|\chi\rangle, \qquad
t_i = \sum_{n=1}^{K} C_{ni}\langle\phi_n|\hat H|\chi\rangle .
\end{equation}
The function $\chi-\sum_i s_i\psi_i$ has overlap $s_j-s_j=0$ with each $\psi_j$. Its squared norm is $1-2\sum_i s_i^2+\sum_i s_i^2$, which is positive by premise 4. Hence
\begin{equation}\label{eq:perp}
\psi_0 = \frac{1}{d}\Big(\chi - \sum_i s_i\psi_i\Big), \qquad
d^2 = 1 - \sum_i s_i^2, \qquad d>0,
\end{equation}
completes $\psi_1,\dots,\psi_K$ to an orthonormal basis of $V_{K+1}$. Inserting Eq.~\eqref{eq:perp} and using Eq.~\eqref{eq:diag} gives the couplings
\begin{equation}\label{eq:hi}
h_i = \langle\psi_i|\hat H|\psi_0\rangle = \frac{t_i - E_i s_i}{d} .
\end{equation}
In the new diagonal element the two cross terms are equal, because the matrix elements are real, and the double sum collapses by Eq.~\eqref{eq:diag}:
\begin{equation}\label{eq:h0}
h_0 = \langle\psi_0|\hat H|\psi_0\rangle
= \frac{1}{d^2}\Big(\langle\chi|\hat H|\chi\rangle - 2\sum_i s_i t_i + \sum_i E_i s_i^2\Big).
\end{equation}
In the ordered basis $\psi_1,\dots,\psi_K,\psi_0$ the overlap matrix is the identity, and the new roots are the eigenvalues of the bordered diagonal matrix
\begin{equation}\label{eq:M}
M = \begin{pmatrix}
E_1 & & & h_1\\
& \ddots & & \vdots\\
& & E_K & h_K\\
h_1 & \cdots & h_K & h_0
\end{pmatrix}.
\end{equation}

\subsection{The secular equation}

For an eigenvector of $M$ with components $y_1,\dots,y_K,y_0$ and eigenvalue $E$, the first $K$ rows and the last row read
\begin{equation}\label{eq:rows}
(E - E_i)\, y_i = h_i y_0, \qquad (E - h_0)\, y_0 = \sum_i h_i y_i .
\end{equation}
Suppose that $E$ differs from every old root. Then $y_i=h_iy_0/(E-E_i)$, and $y_0\neq0$, since otherwise the whole vector would vanish. Substituting into the last row and dividing by $y_0$ gives the secular equation
\begin{equation}\label{eq:sec}
E - h_0 = \sum_i \frac{h_i^2}{E - E_i} .
\end{equation}
Conversely, any solution of Eq.~\eqref{eq:sec} yields an eigenvector through Eq.~\eqref{eq:rows}. Away from the old roots, the new roots are therefore the zeros of
\begin{equation}\label{eq:f}
f(E) = E - h_0 - \sum_i \frac{h_i^2}{E - E_i} .
\end{equation}

To include roots that coincide with old ones, consider $P(E)=\det(E\mathbf{1}-M)$. For each $i$, add to the last row of $E\mathbf{1}-M$ the $i$th row multiplied by $h_i/(E-E_i)$. This leaves the determinant unchanged, cancels the entries $-h_i$ of the last row and turns the corner entry into $f(E)$. The matrix is now triangular, so
\begin{equation}\label{eq:P}
\begin{split}
P(E) &= f(E)\prod_i (E - E_i)\\
&= (E - h_0)\prod_i (E - E_i) - \sum_i h_i^2 \prod_{j\neq i}(E - E_j).
\end{split}
\end{equation}
The second line is a polynomial and holds for every $E$ by continuity. At an old root it gives
\begin{equation}
P(E_k) = -h_k^2 \prod_{j\neq k}(E_k - E_j).
\end{equation}
A nondegenerate old root thus reappears among the new roots if and only if its coupling $h_k$ vanishes.

\subsection{Interlacing}

\paragraph{Distinct roots and nonzero couplings.}
Assume first that $E_1<\dots<E_K$ and that no coupling vanishes. Away from the poles,
\begin{equation}\label{eq:fp}
f'(E) = 1 + \sum_i \frac{h_i^2}{(E - E_i)^2} \ge 1 ,
\end{equation}
so $f$ increases strictly on each of the $K+1$ open intervals into which the old roots cut the real axis. The term $-h_i^2/(E-E_i)$ tends to $+\infty$ as $E$ approaches $E_i$ from below, and to $-\infty$ as $E$ approaches it from above. Also $f\to\pm\infty$ as $E\to\pm\infty$. On each interval $f$ therefore rises continuously from $-\infty$ to $+\infty$ and has a single zero. These $K+1$ zeros exhaust the eigenvalues of $M$, and
\begin{equation}\label{eq:strict}
E'_1 < E_1 < E'_2 < \dots < E'_K < E_K < E'_{K+1} .
\end{equation}

By Eqs.~\eqref{eq:rows} and \eqref{eq:fp}, the squared norm of the eigenvector belonging to $E'_k$ is $y_0^2f'(E'_k)$. The normalised new Ritz vectors are consequently
\begin{equation}\label{eq:vec}
\psi'_k = \frac{1}{\sqrt{f'(E'_k)}}\Big(\psi_0 + \sum_i \frac{h_i}{E'_k - E_i}\,\psi_i\Big).
\end{equation}
Expanding the unit vector $\psi_0$ in these vectors, and taking the trace of $M$, gives two sum rules:
\begin{equation}\label{eq:sum}
\sum_{k=1}^{K+1}\frac{1}{f'(E'_k)} = 1, \qquad
\sum_i (E_i - E'_i) = E'_{K+1} - h_0 .
\end{equation}

\paragraph{Degenerate roots or vanishing couplings.}
Within a group of equal old roots, any orthogonal transformation of the Ritz vectors preserves Eq.~\eqref{eq:diag}. Choose it so that the vector formed by the couplings of the group lies along one axis. At most one member of the group then remains coupled to $\psi_0$, and $f$ is unchanged because the sum of the squared couplings is invariant. Every Ritz vector with zero coupling is an eigenvector of $M$ with its old root. The remaining block has distinct old roots and nonzero couplings, so Eqs.~\eqref{eq:strict} and \eqref{eq:vec} apply to it. If no coupling remains, this block is the single entry $h_0$.

Let $N(E)$ and $N'(E)$ count the old and the new roots that do not exceed $E$. The uncoupled roots contribute equally to both counts. In the remaining block the roots alternate, beginning and ending with a new one. For every $E$, therefore,
\begin{equation}
0 \le N'(E) - N(E) \le 1 .
\end{equation}
At $E=E_i$ the left inequality gives $N'(E_i)\ge N(E_i)\ge i$, which means $E'_i\le E_i$. At $E=E'_{i+1}$ the right inequality gives $N(E'_{i+1})\ge N'(E'_{i+1})-1\ge i$, which means $E_i\le E'_{i+1}$. Under premises 1--4, then,
\begin{equation}\label{eq:inter}
E_i(K+1) \le E_i(K) \le E_{i+1}(K+1), \qquad i=1,\dots,K .
\end{equation}
Adding a function cannot raise the $i$th root, and for $i>1$ it cannot push that root below the old root of index $i-1$.

\subsection{Every root is an upper bound}

Interlacing compares two trial spaces with each other. To compare them with the spectrum of $\hat H$, define the min--max values
\begin{equation}
\mu_i = \inf_{\dim L=i}\; \max_{0\neq\psi\in L}
\frac{\langle\psi|\hat H|\psi\rangle}{\langle\psi|\psi\rangle},
\end{equation}
where $L$ runs over the $i$-dimensional subspaces of the form domain. Let $\Sigma$ be the bottom of the essential spectrum, that is, the continuum threshold. For an operator that satisfies premise 1, the min--max theorem states that $\mu_i$ is the $i$th eigenvalue, counted with multiplicity, if at least $i$ eigenvalues lie below $\Sigma$, and that $\mu_i=\Sigma$ otherwise.

Take for $L$ the span of $\psi'_1,\dots,\psi'_i$. These vectors are orthonormal and diagonalise $\hat H$ within $V_{K+1}$, so for $\psi=\sum_{k\le i}z_k\psi'_k$ the Rayleigh quotient is the mean of $E'_1,\dots,E'_i$ with weights $|z_k|^2$. Its maximum on $L$ is $E'_i$, and the infimum over all subspaces cannot be larger. Thus $\mu_i\le E'_i$ for all $K+1$ new roots, and with Eq.~\eqref{eq:inter}
\begin{equation}\label{eq:bound}
\mu_i \le E_i(K+1) \le E_i(K), \qquad i=1,\dots,K .
\end{equation}
The argument makes no use of the way in which $\chi$ was chosen. Selecting candidates for the lowest root therefore preserves the bounds given by all the other roots. For fixed $i$ the sequence $E_i(K)$ is nonincreasing and bounded below, so it converges to a limit that is at least $\mu_i$. If a root $E_i(K)$ falls below $\Sigma$, then $\mu_i<\Sigma$, and $\hat H$ has at least $i$ bound states.

\subsection{Testing a candidate without rediagonalisation}

Let $E_*$ be a target for the $k$th root, with $E_{k-1}<E_*<E_k$, or simply $E_*<E_1$ when $k=1$. Factorising $P$ in Eq.~\eqref{eq:P} gives
\begin{equation}
f(E_*) = (E_* - E'_k)
\prod_{i<k}\frac{E_* - E'_i}{E_* - E_i}
\prod_{i\ge k}\frac{E_* - E'_{i+1}}{E_* - E_i} .
\end{equation}
By Eq.~\eqref{eq:inter}, all numerators and denominators in the first product are positive, and all those in the second are negative. Both products are positive, so
\begin{equation}\label{eq:test}
E'_k < E_* \quad\Longleftrightarrow\quad f(E_*) > 0 .
\end{equation}
One evaluation of $f$ decides whether a candidate beats the target, which may be the best energy found among the earlier candidates. Repeated use of the same test locates $E'_k$ by bisection.

For the lowest root a finite starting bracket is needed. Write $\delta=E_1-E'_1$ for the gain and $\Delta=h_0-E_1$. If $\delta>0$, Eq.~\eqref{eq:sec} at $E=E_1-\delta$ becomes
\begin{equation}
\delta + \Delta = \sum_i \frac{h_i^2}{\delta + E_i - E_1} .
\end{equation}
Every term on the right is nonnegative, every denominator is at least $\delta$, and the first denominator equals $\delta$. Multiplication by $\delta$ therefore gives
\begin{equation}
h_1^2 \le \delta(\delta + \Delta) \le \|h\|^2, \qquad \|h\|^2 = \sum_i h_i^2 .
\end{equation}
For $\omega\ge0$ the quadratic $\delta^2+\Delta\delta-\omega$ has one nonnegative zero $G(\omega)$ and one nonpositive zero. For positive $\delta$ it has the sign of $\delta-G(\omega)$, whence
\begin{equation}\label{eq:gain}
G(h_1^2) \le \delta \le G(\|h\|^2), \qquad
G(\omega) = \tfrac12\Big(\sqrt{\Delta^2 + 4\omega} - \Delta\Big).
\end{equation}
If instead $\delta=0$, then $f$ is negative for all $E<E_1$. There $f(E)\ge E-h_0+h_1^2/(E_1-E)$, and letting $E$ approach $E_1$ forces $h_1=0$ and $\Delta\ge0$. Then $G(h_1^2)=0$, so Eq.~\eqref{eq:gain} holds in this case too. In particular, any candidate with $h_1\neq0$ or $h_0<E_1$ lowers the lowest root strictly.

The work per candidate can now be counted. It needs $K$ overlaps and $K+1$ Hamiltonian elements, then $2K^2$ multiplications in Eq.~\eqref{eq:st}, and $O(K)$ operations for Eqs.~\eqref{eq:perp}--\eqref{eq:h0} and for each evaluation of $f$. For the accepted candidate, all new roots are found and Eqs.~\eqref{eq:vec} and \eqref{eq:perp} give the new coefficients $C_{ni}$. This last step is a matrix product of $O(K^3)$ operations, performed once per enlargement. It restores Eq.~\eqref{eq:diag} for $K+1$ functions, so the procedure can be repeated.

\subsection{Illustration: a model charged biexciton}

We take a model of the negatively charged biexciton in a monolayer such as WSe$_2$. Its parameters are assumed, and the energies below are those of the model. Three electrons (1, 2, 3) and two holes (4, 5) move in a plane with assumed masses $m_{\rm e}=0.3\,m_0$ and $m_{\rm h}=0.4\,m_0$, where $m_0$ is the free-electron mass. Like charges interact through $+W(r)$ and unlike charges through $-W(r)$, with the Rytova--Keldysh potential of a sheet in vacuum, in SI units,
\begin{equation}\label{eq:W}
W(r) = \frac{e^2}{4\pi\varepsilon_0}\int_0^\infty \frac{J_0(qr)\,dq}{1 + r_0 q}
= \frac{e^2}{4\pi\varepsilon_0}\int_0^\infty \frac{\exp(-u)\,du}{\sqrt{r^2 + r_0^2u^2}} .
\end{equation}
Here $J_0$ is the Bessel function, and the assumed screening length is $r_0=4$~nm. Energy is measured from five carriers at rest far apart. The second form shows that $W$ is positive and does not exceed the Coulomb potential. Dropping the repulsions and sharing the kinetic energy among the six electron--hole pairs bounds $\hat H$ below by a sum of two-dimensional hydrogenic Hamiltonians, as premise 1 requires.

Each carrier has a spin--valley label on which $\hat H$ does not act. We assume that the electrons occupy three different labels and the holes two, in antisymmetric internal states. The Pauli principle then requires a spatial function symmetric in the electrons and in the holes. In the Jacobi coordinates
\begin{equation}
\begin{aligned}
\mathbf x_1 &= \frac{\mathbf r_1 - \mathbf r_2}{\sqrt2}, &
\mathbf x_2 &= \frac{\mathbf r_1 + \mathbf r_2 - 2\mathbf r_3}{\sqrt6},\\
\mathbf x_3 &= \frac{\mathbf r_4 - \mathbf r_5}{\sqrt2}, &
\mathbf x_4 &= \frac{\mathbf r_1 + \mathbf r_2 + \mathbf r_3}{3} - \frac{\mathbf r_4 + \mathbf r_5}{2},
\end{aligned}
\end{equation}
the internal kinetic energy has no cross terms. The four masses are $m_{\rm e}$, $m_{\rm e}$, $m_{\rm h}$ and $m_{\rm r}$, with $1/m_{\rm r}=1/(3m_{\rm e})+1/(2m_{\rm h})$. We use the correlated Gaussians
\begin{equation}
\phi_n = g_{a_n}(x_1)\, g_{a_n}(x_2)\, g_{b_n}(x_3)\, g_{c_n}(x_4), \qquad
g_a(x) = \frac{\exp(-x^2/2a^2)}{\sqrt{\pi}\,a} .
\end{equation}
They have the required symmetry, since $x_1^2+x_2^2$ is one third of the sum of the squared electron--electron distances, and $x_3^2$ and $x_4^2$ are also invariant under the permutations.

For one planar coordinate, the product $g_ag_{a'}$ is $\sigma$ times a normalised Gaussian distribution of variance $v$ per Cartesian component, where
\begin{equation}
\sigma(a,a') = \frac{2aa'}{a^2 + a'^2}, \qquad v(a,a') = \frac{a^2a'^2}{a^2 + a'^2} .
\end{equation}
Because $\nabla g_a=-\mathbf x\,g_a/a^2$, the integral of $\nabla g_a\cdot\nabla g_{a'}$ is $2\sigma/(a^2+a'^2)$. The mean of $J_0(qr)$ over such a distribution is $\exp(-vq^2/2)$. With $\xi=v/(2r_0^2)$ and $\tau=q\sqrt{v/2}$, the mean of Eq.~\eqref{eq:W} becomes the Goodwin--Staton integral,
\begin{equation}
\begin{split}
w(v) &= \frac{e^2}{4\pi\varepsilon_0r_0}\int_0^\infty \frac{\exp(-\tau^2)}{\tau + \sqrt\xi}\,d\tau\\
&= \frac{e^2\exp(-\xi)}{4\pi\varepsilon_0r_0}
\Big[\sqrt{\pi\xi}\;{}_1F_1(\tfrac12;\tfrac32;\xi) - \tfrac12\operatorname{Ei}(\xi)\Big],
\end{split}
\end{equation}
with ${}_1F_1$ the confluent hypergeometric function and $\operatorname{Ei}$ the exponential integral. By symmetry all pairs of one kind contribute equally, and it suffices to take the separations $\sqrt2\,\mathbf x_1$, $\sqrt2\,\mathbf x_3$ and $\mathbf r_3-\mathbf r_4=\mathbf x_4-\sqrt{2/3}\,\mathbf x_2-\mathbf x_3/\sqrt2$. Variances of independent coordinates add. Writing $v_a=v(a_m,a_n)$, and likewise $v_b$ and $v_c$, we obtain
\begin{equation}
\begin{split}
S_{mn} &= \sigma(a_m,a_n)^2\,\sigma(b_m,b_n)\,\sigma(c_m,c_n),\\
\frac{H_{mn}}{S_{mn}} &= \frac{2\hbar^2/m_{\rm e}}{a_m^2 + a_n^2}
+ \frac{\hbar^2/m_{\rm h}}{b_m^2 + b_n^2} + \frac{\hbar^2/m_{\rm r}}{c_m^2 + c_n^2}\\
&\quad + 3w(2v_a) + w(2v_b) - 6w(\tfrac23v_a + \tfrac12v_b + v_c).
\end{split}
\end{equation}

To make the draws reproducible, the widths are generated as
\begin{equation}
a_n = \ell\,3^{\{n\theta_a\}}, \qquad b_n = \ell\,3^{\{n\theta_b\}}, \qquad c_n = \tfrac12\ell\,3^{\{n\theta_c\}},
\end{equation}
where braces denote the fractional part, $\ell=1$~nm, and $(\theta_a,\theta_b,\theta_c)=(0.41,0.73,0.24)$. The functions $n=1,2,3$ form the current basis, so $K=3$, and $n=4,5,6$ are the candidates. Equations~\eqref{eq:st}--\eqref{eq:h0} and the lowest zero of Eq.~\eqref{eq:P} give the following values, with $h_0$ and $|h_i|$ in eV and $\delta$ in meV.
\begin{center}
\begin{tabular}{ccccccc}
$n$ & $d^2$ & $h_0$ & $|h_1|$ & $|h_2|$ & $|h_3|$ & $\delta$\\ \hline
4 & 0.4013 & $-0.5298$ & 0.0086 & 0.0942 & 0.0279 & 0.19\\
5 & 0.1625 & $-0.2304$ & 0.0614 & 0.0212 & 0.1899 & 5.63\\
6 & 0.0314 & $-0.3521$ & 0.1356 & 0.1975 & 0.0453 & 37.47
\end{tabular}
\end{center}
Candidate $n=6$ has the largest gain and is accepted. For it, Eq.~\eqref{eq:gain} brackets $\delta$ between 29.17 and 86.42~meV before any root is sought. The old roots and the four solutions of the secular equation are, in eV:
\begin{center}
\begin{tabular}{ccccc}
$i$ & 1 & 2 & 3 & 4\\ \hline
$E_i(3)$ & $-0.95339$ & $-0.72183$ & $-0.32211$ & \\
$E_i(4)$ & $-0.99085$ & $-0.79265$ & $-0.33934$ & $-0.22661$
\end{tabular}
\end{center}
The new roots agree with a direct solution of Eq.~\eqref{eq:ritz} in the four nonorthogonal Gaussians to one part in $10^6$. They interlace the old ones strictly, as in Eq.~\eqref{eq:strict}, and satisfy both sum rules of Eq.~\eqref{eq:sum}. Each is an upper bound on the corresponding min--max value. In particular, by Eq.~\eqref{eq:bound}, the spectrum of the five-carrier model in this symmetry begins at or below $-0.9908$~eV.